# Upper limit on ion penetration from an empty Monte Carlo run

## Problem

Boron ions of roughly 10 keV are implanted into a crystalline silicon film. The top of a buried layer lies 130 nm below the surface, and the implanted dose is \(10^{15}\ \mathrm{cm^{-2}}\). A Monte Carlo simulation follows \(N=10\,000\) ions, a number fixed before the run, and none of them reaches the layer.

An ion "reaches the layer" if it comes to rest at or beyond the layer's top. Call this event a hit and its probability \(p\). The ions are independent, carry equal weight, and share the same \(p\).

(a) The fraction of hits is zero. What upper limit on \(p\), at the 95 percent level, does the run support, and what simple estimate of it can be made without a calculator?

(b) What does the limit mean, and what sheet density of boron in the layer does it allow?

(c) How many ions must an empty run contain to establish \(p\le 10^{-5}\)?

(d) What changes if the ions are split from common ancestors?

(e) Does the limit hold for the real wafer?

## Solution

### (a) The limit

One ion misses the layer with probability \(1-p\). Since the ions are independent, the probabilities multiply, and the chance that all \(N\) miss is
\[
P(0\ \text{hits};p)=(1-p)^N .
\]
This is largest at \(p=0\), so zero is the value of \(p\) that makes the observed run most likely. It cannot be the whole report, because many positive values of \(p\) would also make an empty run likely. The usual error bar gives no warning of this. For \(k\) hits it is
\[
\sqrt{\frac{1}{N}\,\frac{k}{N}\left(1-\frac{k}{N}\right)},
\]
which vanishes at \(k=0\). The formula puts the estimate \(k/N\) in place of the unknown \(p\), and here that replacement removes the whole uncertainty.

Ask instead which values of \(p\) the empty run makes implausible. Take a value as excluded if it would give an empty run with a chance below \(0.05\). As \(p\) grows, \((1-p)^N\) falls steadily from 1 to 0, so there is one boundary value \(p_U\), fixed by
\[
(1-p_U)^N=0.05 .
\]
Taking the \(N\)th root and solving for \(p_U\) gives
\[
p_U=1-0.05^{1/N}.
\]

To find a simpler form, write \(0.05=e^{-\ln 20}\) and define \(x=\ln 20/N\). Then
\[
p_U=1-e^{-x}=\int_0^x e^{-t}\,dt .
\]
The integrand is below 1 for every \(t>0\), so the integral is below \(x\). With \(\ln 20=2.9957\),
\[
p_U<\frac{\ln 20}{N}<\frac{3}{N}.
\]
The estimate asked for is therefore \(3/N\). It errs on the safe side for every \(N\).

The size of the error follows from the series \(1-e^{-x}=x-x^2/2+\dots\), which gives
\[
\frac{3/N}{p_U}=\frac{3}{\ln 20}\,\frac{x}{1-e^{-x}}
\approx\frac{3}{\ln 20}\left(1+\frac{x}{2}\right).
\]
The first factor, \(1.0014\), comes from rounding \(\ln 20\) up to 3. The second comes from replacing the exponential by a straight line, and it tends to 1 as \(N\) grows.

| \(N\), all missing | \(p_U\) | \(3/N\) | excess of \(3/N\) over \(p_U\) |
|---:|---:|---:|---:|
| 10 | 0.259 | 0.300 | 15.9 % |
| 100 | 0.0295 | 0.0300 | 1.65 % |
| 10 000 | \(2.995\times10^{-4}\) | \(3.000\times10^{-4}\) | 0.16 % |

For \(N=100\), \(x/2=0.015\), and the approximate ratio is \(1.0014\times1.015=1.0164\), an excess of 1.64 percent, close to the exact 1.65 percent in the table. For three ions or fewer, \(3/N\) is at least 1 and says nothing.

The numerator depends on the chosen level. If the allowed chance of an empty run is \(\alpha\) instead of \(0.05\), the same steps give \(\ln(1/\alpha)/N\). The numerator is 2.303 for a 90 percent limit and 4.605 for a 99 percent limit.

For the run in question,
\[
p_U\approx\frac{3}{10\,000}=3\times10^{-4}.
\]

### (b) Meaning and sheet density

The 95 percent describes the rule by which limits are produced. To see this, the rule must also say what to do when there are hits. For \(k<N\) hits, let the limit \(U(k)\) solve
\[
P(\text{at most }k\ \text{hits};U)=0.05,
\]
and set \(U(N)=1\). At \(k=0\) this is the equation of part (a).

Suppose the true probability is \(p\). Raising \(p\) lowers the chance of at most \(k\) hits. The limit \(U(k)\) therefore falls below the true \(p\) when \(P(\text{at most }k;p)<0.05\). Let \(k_*\) be the largest count for which this happens, if there is one. The rule then fails for the counts \(0,1,\dots,k_*\), and the chance of getting one of them is \(P(\text{at most }k_*;p)\), which is below \(0.05\) by the choice of \(k_*\). The limit thus lies at or above the true \(p\) in at least 95 percent of repeated studies, whatever \(p\) is.

This does not mean that 95 percent of the empty studies give a correct limit. If \(p\) is larger than \(p_U\), every empty study gives a limit that is too low. The protection is that such studies are then rare. It is lost if several runs are made and an empty one is picked out for the report. At \(p=p_U\), the chance that at least one of \(m\) runs is empty is \(1-0.95^m\), which exceeds \(0.05\) as soon as \(m>1\).

A probability statement about \(p\) itself needs a prior. If all values from 0 to 1 are taken as equally likely beforehand, the density of \(p\) after an empty run is proportional to \((1-p)^N\). The probability that \(p\) lies below \(b\) is
\[
\frac{\int_0^b(1-p)^N\,dp}{\int_0^1(1-p)^N\,dp}=1-(1-b)^{N+1}.
\]
Setting this equal to \(0.95\) gives \(b=1-0.05^{1/(N+1)}\). For \(N=50\) this is 0.0570, against \(p_U=0.0582\). The numbers are close, but the second one needs no prior and makes a different statement.

Nothing in the derivation refers to the shape of the depth distribution. This can be seen in repeated simulated studies of 1000 ions each. The layer is placed at the depth where \(p=3/1000\), and the expected fraction of empty studies is \((1-0.003)^{1000}=0.0496\). Among 20 000 studies, the fraction was 0.0493 with Gaussian depths and 0.0481 with exponential depths. The standard error of such a fraction is \(\sqrt{0.0496\times0.9504/20\,000}\approx0.0015\), so both agree with the expected value.

The mean sheet density of boron reaching the layer is the dose times \(p\). Its limit is
\[
10^{15}\ \mathrm{cm^{-2}}\times3\times10^{-4}=3\times10^{11}\ \mathrm{cm^{-2}}.
\]
Reporting zero would hide this figure. It is a bound, and the actual density may be far smaller.

To see how much smaller, let the simulation draw its depths from a Gaussian with mean 40 nm and standard deviation (straggle) 18 nm, both rough values for this implant. This law stands in for a full transport calculation; the few negative depths it yields count as misses. The layer then lies \((130-40)/18=5\) standard deviations beyond the mean, and the Gaussian tail gives \(p=2.87\times10^{-7}\), or \(2.9\times10^{8}\ \mathrm{cm^{-2}}\). A run of 10 000 ions drawn from this law was indeed empty. Its limit is about a thousand times the true value, because 10 000 ions cannot distinguish \(10^{-7}\) from \(10^{-5}\).

### (c) The size of a run

An empty run establishes \(p\le p_{\max}\) at the 95 percent level if
\[
(1-p_{\max})^N\le0.05 .
\]
Take logarithms and divide by \(\ln(1-p_{\max})\). This number is negative, so the inequality turns round:
\[
N\ge\frac{\ln0.05}{\ln(1-p_{\max})}\approx\frac{3}{p_{\max}} .
\]
For \(p_{\max}=10^{-5}\), the smallest whole number is 299 572, and the simple estimate is 300 000. The corresponding sheet density is \(10^{10}\ \mathrm{cm^{-2}}\). Lowering the limit by a factor of ten costs ten times as many ions.

The run must also turn out empty. With \(N\approx\ln 20/p_{\max}\), the chance of this is
\[
(1-p)^N\approx e^{-Np}\approx e^{-(\ln 20)\,p/p_{\max}} .
\]
It is 5 percent if \(p=p_{\max}\), and it exceeds one half if \(p<p_{\max}\ln2/\ln20\), which is a little under a quarter of \(p_{\max}\). The Gaussian model lies well below that, and its chance of an empty run is 0.918. A new run of 299 572 ions gave no hit, and so the limit \(1.0\times10^{-5}\).

Had there been one hit, the limit would have followed from
\[
(1-U)^N+NU(1-U)^{N-1}=0.05 ,
\]
where the second term counts the \(N\) choices of the ion that hits. Solved numerically for \(N=10\,000\), this gives \(NU=4.743\). For large \(N\) the left side tends to \(e^{-NU}(1+NU)\), so the numerator hardly changes with \(N\). The larger run would then have given about \(4.743/299\,572\approx1.6\times10^{-5}\) and missed its target. Adding ions until the result looks favourable is no remedy, since the rule assumes that \(N\) was fixed beforehand.

### (d) Split ions

To sample deep events more often, a simulation may split an ion into several copies that continue separately. The copies share their early history, so their depths are correlated, and \((1-p)^N\) is no longer the chance of an empty run.

Consider \(M=100\) independent families of 10 ions, 1000 ions in all. Measure depth from the mean in units of the straggle, and let 90 percent of its variance be common to the family:
\[
z=\sqrt{0.9}\,a+\sqrt{0.1}\,b .
\]
Here \(a\) is drawn once per family and \(b\) once per ion, both from the standard Gaussian. Each ion still has a standard Gaussian depth, since \(0.9+0.1=1\). Place the layer so that \(p=0.003\) for each ion, as in the independent case. The fraction of empty studies was now 0.375 in 20 000 simulated studies, instead of about 0.05. A true \(p\) of \(3/N\) would go unnoticed in more than a third of the runs.

The reason is that hits arrive in groups. Let \(q\) be the probability that a family has at least one hit. Numerical integration over \(a\) gives \(q=0.00972\), and \((1-q)^{100}=0.3765\) agrees with the simulation. A family has \(10p=0.03\) hits on average, so a family that hits at all does so with about \(0.03/0.00972\approx3\) ions. The mean is still three hits per study, but they are concentrated in about one family on average, so studies without any hit become common.

A safe limit counts families. A family of \(m\) ions has no hits with probability \(1-q\) and at most \(m\) hits otherwise. Its mean number of hits, \(mp\), is therefore at most \(mq\), and
\[
p\le q .
\]
The families are independent, so an empty run gives \(q<3/M\) at the 95 percent level, and the same bound holds for \(p\). In this example it is \(0.03\), ten times weaker than \(3/N\). This argument needs families of equal size and ions of equal weight. If splitting instead shares the weight of one original ion among its copies, the families may differ in size: the hit weight of a family has mean \(p\) and never exceeds 1, so again \(p\le q\). In the extreme case of identical copies, as when a run is repeated with the same random numbers, the copies add no information.

### (e) The real wafer

The limit bounds the \(p\) of the simulated model. Effects missing from the model are missing from every simulated ion, however many there are. Their size can be estimated for this implant, with rough inputs and with the layer kept at 130 nm.

**Channelling.** In a crystal, some ions are steered between rows or planes of atoms and travel deeper. Assume that 5 percent of the ions do so, with an exponential tail that starts at 40 nm and has a decay length of 25 nm. Then
\[
p=0.95\times2.87\times10^{-7}+0.05\,e^{-(130-40)/25}=1.4\times10^{-3}.
\]
This is more than four times the limit of the first run, and it corresponds to \(1.4\times10^{12}\ \mathrm{cm^{-2}}\). A run of 10 000 ions with this tail included gave 14 hits, and its chance of being empty is about \(10^{-6}\). The number of ions was sufficient; the physics was not. The real tail depends on wafer tilt, surface layers and accumulated damage, so the share and decay length assumed here may be well off for a given process.

**Depth scale.** If all depths are 10 percent larger than the model says, \(p\) rises to \(7\times10^{-6}\). That is about 24 times the original value, but still below both limits. The tail is also sensitive to the straggle: with 22 nm instead of 18 nm, and the mean kept at 40 nm, \(p\) is about \(2\times10^{-5}\), which is above the second limit.

**Annealing.** Diffusion adds \(2Dt\) to the variance of the depth. Take \(D=D_0e^{-E/k_BT}\) with \(D_0=1\ \mathrm{cm^2/s}\) and \(E=3.5\ \mathrm{eV}\), rough values for boron in silicon. At 1000 °C this gives \(D=1.4\times10^{-14}\ \mathrm{cm^2/s}\), and after 10 s the spread is \(\sqrt{2Dt}=5.3\ \mathrm{nm}\). Treating the buried layer as silicon, the total width is \(\sqrt{18^2+5.3^2}\ \mathrm{nm}\), and the probability of lying beyond 130 nm becomes \(8\times10^{-7}\).

Diffusion may be faster than this. The peak boron concentration is
\[
\frac{10^{15}\ \mathrm{cm^{-2}}}{\sqrt{2\pi}\times18\times10^{-7}\ \mathrm{cm}}=2.2\times10^{20}\ \mathrm{cm^{-3}},
\]
about 20 times a rough intrinsic carrier density of \(10^{19}\ \mathrm{cm^{-3}}\) at this temperature. A high density of holes speeds up boron diffusion near the peak. By itself, this does little for the ions that matter here: beyond about 85 nm the implanted boron density is below the intrinsic carrier density, so the tail that feeds the layer diffuses at nearly the plain rate. Silicon interstitials left by the implant also speed up diffusion, and they can act in the tail. Suppose that they raise \(D\) tenfold at every depth and for the whole 10 s, and leave the effect of the holes aside. The spread is then 16.7 nm and \(p=1.2\times10^{-4}\), twelve times the limit of the second run. This is not an upper bound. With so large a spread, about 30 percent of the boron that reaches the layer starts at depths below 85 nm, where the holes speed it up further. If \(D\) is also multiplied by the ratio of the hole density to the intrinsic carrier density, with all the boron electrically active, a numerical solution of the diffusion equation, with no loss of boron through the wafer surface, gives \(p\approx2.5\times10^{-3}\). The uneven hole density also sets up an electric field that drives boron deeper; including it raises the result to about \(3\times10^{-2}\). Under these assumptions \(p\) is above the limit of the first run as well. The figures are only rough: an intrinsic density of \(7\times10^{18}\) instead of \(10^{19}\ \mathrm{cm^{-3}}\), which is close to a commonly used fit at this temperature, raises the one without the field to about \(1.1\times10^{-2}\) and the one with the field to about \(6\times10^{-2}\), and boron that is inactive and immobile is not considered. The excess of interstitials normally decays during the anneal, so the real increase depends on the process.

The result of the first run should therefore be reported as "no hits among 10 000 independent ions; \(p<3\times10^{-4}\) at the 95 percent level, for this transport model", with the missing effects stated separately. For the larger run this separation matters even more. Its statistical limit of \(10^{-5}\) lies far below the estimate for channelling, and also below the estimates for tenfold faster diffusion, so simulating more ions with the same model would not make the prediction for the wafer any safer.
